**Residue and etch stop in cyclic fluorocarbon etching**

Each cycle deposits a thickness $d$, and $R_n$ is the film left after cycle $n$. If a fraction $s<1$ survives activation, $R_n$ tends to $R^*=sd/(1-s)$; if a fixed amount $r<d$ is removed, a clean start gives $R_n=n(d-r)$. The program integrates the thinning rate equations cycle by cycle and asserts that the residues agree with these closed forms. It also asserts the predicted etch-stop cycles, the steady state when removal saturates with thickness, and the shifts caused by background deposition and a cooler wafer. A separate recursion tests the stop cycle when the oxygen supply falls. For $d=0.50$ nm, $s=0.30$ and $r=0.35$ nm, the output shows a bound of 0.214 nm in the first case and growth of 0.15 nm per cycle in the second, with no etching from cycle 11. It also shows that a bounded residue can stop the etch: at $s=0.85$ this happens in cycle 6.

## Numerical check

```python
"""
Residue in cyclic fluorocarbon etching.

Each cycle deposits a thickness d, then ions thin the film for a time t.
Result under test, with R_n the film left after cycle n:
  fixed surviving fraction s: R_n = R* + s**n (R_0 - R*), R* = s d/(1-s)
  fixed removed amount r < d: R_n = R_0 + n (d-r), which ends in etch stop
Etch stop means that no ion reaches the oxide above threshold energy
at any moment of the activation step. Thickness in nm, time in s, energy in eV.
The tests integrate the thinning rate equations cycle by cycle.
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp

# Round model parameters for illustration, not a calibrated SiO2 etch process.
# The energy loss is set low: stopping estimates for argon give roughly
# 40-70 eV/nm, hence a critical thickness near 0.3 nm and other stop cycles.
deposit = 0.50             # nm per cycle
survive = 0.30             # surviving fraction
duration = 20.0            # s of activation
ion_energy = 30.0          # eV
threshold = 14.0           # eV needed at the oxide
energy_loss = 10.0         # eV per nm of film
ion_flux = 5.0e14          # ions per cm2 per s
atom_density = 7.0e22      # film atoms per cm3

removed = (1 - survive) * deposit      # equal first-cycle removal
rate_first = -math.log(survive) / duration
rate_zero = removed / duration
drift = deposit - removed
critical = (ion_energy - threshold) / energy_loss
steady = survive * deposit / (1 - survive)


def film_gone(time, film):
    return film[0]


film_gone.terminal = True
film_gone.direction = -1


def run_cycles(velocity, start, dose, count):
    """Integrate d(film)/dt = velocity(film); return residue, thinnest, thickest."""
    residue = start
    history = []
    for _ in range(count):
        sol = solve_ivp(lambda time, film: [velocity(film[0])],
                        (0.0, duration), [residue + dose], method="DOP853",
                        rtol=1e-10, atol=1e-12, events=film_gone)
        assert sol.success
        residue = 0.0 if sol.status == 1 else float(sol.y[0, -1])
        history.append((residue, min(sol.y[0].min(), residue), sol.y[0].max()))
    return np.array(history)


def first_stop(history):
    """First cycle in which even the most energetic arrival is below threshold."""
    best_energy = ion_energy - energy_loss * history[:, 1]
    hits = np.flatnonzero(best_energy <= threshold)
    return int(hits[0]) + 1 if hits.size else None


def first_order(film):
    return -rate_first * film


def zero_order(film):
    return -rate_zero


# Fixed fraction: closed form from a clean and from a thick start
cycles = np.arange(1, 41)
fraction_run = run_cycles(first_order, 0.0, deposit, 40)
for start in (0.0, 1.0):
    run = run_cycles(first_order, start, deposit, 40)[:, 0]
    formula = steady + survive**cycles * (start - steady)
    assert np.allclose(run, formula, atol=1e-7)
assert first_stop(fraction_run) is None
settle = math.ceil(math.log(0.01) / math.log(survive))
gap = np.abs(fraction_run[:, 0] / steady - 1)
assert int(np.flatnonzero(gap <= 0.01)[0]) + 1 == settle

# Fixed amount: growth, balance, and cleaning
amount_run = run_cycles(zero_order, 0.0, deposit, 40)
assert np.allclose(amount_run[:, 0], cycles * drift, atol=1e-7)
balanced = run_cycles(lambda film: -deposit / duration, 0.35, deposit, 10)
assert np.allclose(balanced[:, 0], 0.35, atol=1e-7)
strong = 0.60
cleaning = run_cycles(lambda film: -strong / duration, 0.35, deposit, 8)
clean_cycle = int(np.flatnonzero(cleaning[:, 0] < 1e-8)[0]) + 1
assert clean_cycle == math.ceil(0.35 / (strong - deposit))

# Etch stop and the first cycle in which etching starts late
stop_cycle = math.ceil(critical / drift)
assert first_stop(amount_run) == stop_cycle
late_cycle = math.floor((critical - deposit) / drift) + 2
start_energy = ion_energy - energy_loss * amount_run[:, 2]
assert int(np.flatnonzero(start_energy < threshold)[0]) + 1 == late_cycle

# A bounded residue can still stop the etch when too much survives
survive_limit = critical / (critical + deposit)
poor = 0.85
poor_steady = poor * deposit / (1 - poor)
poor_stop = math.ceil(math.log(1 - critical / poor_steady) / math.log(poor))
poor_run = run_cycles(lambda film: math.log(poor) / duration * film,
                      0.0, deposit, 40)
assert first_stop(poor_run) == poor_stop
for shift, stops in ((-0.01, False), (0.01, True)):
    fraction = survive_limit + shift
    run = run_cycles(lambda film: math.log(fraction) / duration * film,
                     0.0, deposit, 60)
    assert (first_stop(run) is not None) == stops

# Removal that saturates with thickness joins the two laws
reach = 1.60               # nm, thickness scale of saturation


def saturating(scale, rate):
    return lambda film: -rate * film / (1 + film / scale)


capacity = rate_first * reach * duration
reach_limit = deposit / (rate_first * duration)
saturated = deposit / math.expm1(rate_first * duration - deposit / reach)
saturated_run = run_cycles(saturating(reach, rate_first), 0.0, deposit, 60)
assert abs(saturated_run[-1, 0] - saturated) < 1e-7
assert np.all(np.diff(saturated_run[:, 0]) > -1e-8)
assert first_stop(saturated_run) is None
short = 0.30
short_drift = deposit - rate_first * short * duration
short_run = run_cycles(saturating(short, rate_first), 0.0, deposit, 60)[:, 0]
excess = np.diff(short_run) - short_drift
assert short_drift > 0 and np.all(excess > 0)
assert np.all(excess < short * deposit / short_run[1:])
wide_run = run_cycles(saturating(1e5, rate_first), 0.0, deposit, 20)[:, 0]
assert np.allclose(wide_run, fraction_run[:20, 0], atol=1e-4)
tiny = 1e-3
tiny_run = run_cycles(saturating(tiny, rate_zero / tiny), 0.0, deposit, 5)[:, 0]
assert np.allclose(tiny_run, amount_run[:5, 0], atol=0.005)  # order of tiny

# Background deposition during activation
background = 0.001         # nm per s
back_steady = steady + background / rate_first
back_drift = drift + background * duration
back_stop = math.ceil(critical / back_drift)
run = run_cycles(lambda film: background - rate_first * film, 0.0, deposit, 40)
assert abs(run[-1, 0] - back_steady) < 1e-7
run = run_cycles(lambda film: background - rate_zero, 0.0, deposit, 20)
assert np.allclose(run[:, 0], cycles[:20] * back_drift, atol=1e-7)
assert first_stop(run) == back_stop

# Cooler wafer: deposition follows exp(energy/kT)
sticking_energy = 0.05     # eV
warm, cool = 300.0, 290.0  # K
boltzmann = constants.k / constants.e
cool_deposit = deposit * math.exp(sticking_energy / boltzmann
                                  * (1 / cool - 1 / warm))
cool_steady = survive * cool_deposit / (1 - survive)
cool_drift = cool_deposit - removed
cool_stop = math.ceil(critical / cool_drift)
run = run_cycles(first_order, 0.0, cool_deposit, 40)
assert abs(run[-1, 0] - cool_steady) < 1e-7
assert first_stop(run_cycles(zero_order, 0.0, cool_deposit, 20)) == cool_stop

# Thick film cuts off oxide oxygen, so the removed amount falls
oxygen_part = 0.10         # nm of removal lost when residue reaches critical
oxygen_stop = math.ceil(math.log(1 + oxygen_part / drift)
                        / math.log(1 + oxygen_part / critical))
residue, count = 0.0, 0
while residue < critical:
    residue += deposit - (removed - oxygen_part * residue / critical)
    count += 1
assert count == oxygen_stop

ion_yield = removed * 1e-7 * atom_density / (ion_flux * duration)
steady_energy_start = ion_energy - energy_loss * fraction_run[-1, 2]
steady_energy_end = ion_energy - energy_loss * fraction_run[-1, 1]

print(f"deposit per cycle d = {deposit:.2f} nm")
print(f"surviving fraction s = {survive:.2f}")
print(f"fixed removed amount r = {removed:.2f} nm")
print(f"activation time t = {duration:.0f} s")
print(f"first-order rate k = {rate_first:.4f} 1/s")
print(f"zero-order rate v = {rate_zero:.4f} nm/s")
print(f"ion flux = {ion_flux:.1e} 1/(cm2 s)")
print(f"film atom density = {atom_density:.1e} 1/cm3")
print(f"film atoms removed per ion (fixed amount) = {ion_yield:.3f}")
print(f"ion energy = {ion_energy:.0f} eV, threshold = {threshold:.0f} eV")
print(f"energy loss in film = {energy_loss:.0f} eV/nm")
print(f"critical thickness x_c = {critical:.2f} nm")
print("cycle, residue in nm: fixed fraction, fixed amount")
for n in (1, 2, 3, 4, 5, 8, 10, 11):
    print(f"  {n:2d}  {fraction_run[n-1, 0]:.4f}  {amount_run[n-1, 0]:.4f}")
print(f"bounded residue R* = {steady:.4f} nm = {10*steady:.3f} angstrom")
print(f"cycles to come within 1 percent of R* = {settle}")
print(f"steady interface energy, step start = {steady_energy_start:.2f} eV")
print(f"steady interface energy, step end = {steady_energy_end:.2f} eV")
print(f"linear growth d-r = {drift:.3f} nm = {10*drift:.2f} angstrom per cycle")
print(f"first cycle with delayed etching = {late_cycle}")
print(f"first cycle with no etching = {stop_cycle}")
print(f"largest s without etch stop = {survive_limit:.3f}")
print(f"case s = {poor:.2f}: R* = {poor_steady:.3f} nm, stop cycle {poor_stop}")
print(f"saturation scale L = {reach:.2f} nm")
print(f"saturation: largest removal kLt = {capacity:.3f} nm")
print(f"saturation: R* = {saturated:.4f} nm, ratio {saturated/steady:.2f}")
print(f"saturation: L needed for a bound = {reach_limit:.3f} nm")
print(f"case L = {short:.2f} nm: limiting growth = {short_drift:.3f} nm/cycle")
print(f"background deposition w = {background:.3f} nm/s")
print(f"background: R* = {back_steady:.4f} nm")
print(f"background: growth = {back_drift:.3f} nm/cycle, stop cycle {back_stop}")
print(f"wafer {warm:.0f} K to {cool:.0f} K, energy {sticking_energy:.2f} eV")
print(f"cooler wafer: d = {cool_deposit:.4f} nm, R* = {cool_steady:.4f} nm")
print(f"cooler wafer: growth = {cool_drift:.4f} nm/cycle, stop cycle {cool_stop}")
print(f"cooler wafer: R* up {100*(cool_steady/steady-1):.1f} percent")
print(f"cooler wafer: growth up {100*(cool_drift/drift-1):.1f} percent")
print(f"oxygen loss q = {oxygen_part:.2f} nm: stop cycle {oxygen_stop}")
print("all tests passed")
```

It prints:

```
deposit per cycle d = 0.50 nm
surviving fraction s = 0.30
fixed removed amount r = 0.35 nm
activation time t = 20 s
first-order rate k = 0.0602 1/s
zero-order rate v = 0.0175 nm/s
ion flux = 5.0e+14 1/(cm2 s)
film atom density = 7.0e+22 1/cm3
film atoms removed per ion (fixed amount) = 0.245
ion energy = 30 eV, threshold = 14 eV
energy loss in film = 10 eV/nm
critical thickness x_c = 1.60 nm
cycle, residue in nm: fixed fraction, fixed amount
   1  0.1500  0.1500
   2  0.1950  0.3000
   3  0.2085  0.4500
   4  0.2126  0.6000
   5  0.2138  0.7500
   8  0.2143  1.2000
  10  0.2143  1.5000
  11  0.2143  1.6500
bounded residue R* = 0.2143 nm = 2.143 angstrom
cycles to come within 1 percent of R* = 4
steady interface energy, step start = 22.86 eV
steady interface energy, step end = 27.86 eV
linear growth d-r = 0.150 nm = 1.50 angstrom per cycle
first cycle with delayed etching = 9
first cycle with no etching = 11
largest s without etch stop = 0.762
case s = 0.85: R* = 2.833 nm, stop cycle 6
saturation scale L = 1.60 nm
saturation: largest removal kLt = 1.926 nm
saturation: R* = 0.3475 nm, ratio 1.62
saturation: L needed for a bound = 0.415 nm
case L = 0.30 nm: limiting growth = 0.139 nm/cycle
background deposition w = 0.001 nm/s
background: R* = 0.2309 nm
background: growth = 0.170 nm/cycle, stop cycle 10
wafer 300 K to 290 K, energy 0.05 eV
cooler wafer: d = 0.5345 nm, R* = 0.2291 nm
cooler wafer: growth = 0.1845 nm/cycle, stop cycle 9
cooler wafer: R* up 6.9 percent
cooler wafer: growth up 23.0 percent
oxygen loss q = 0.10 nm: stop cycle 9
all tests passed
```
